# A separable model operator for one-electron QED recoil, tested in tin ions: a numerical check

```python
# Model QED recoil operator. Units: hbar=m=c=1; recoil energies in (m/M) m c^2; az = alpha*Z.
# P(E) = (i/2pi) int dw (p-D(w)) G(E+w) (p-D(w)),  H_NMS = (p^2 - p.D(0) - D(0).p)/2,
# D(iy) = (az/r)[alpha a(x) + n(alpha.n) b(x)], x = y r.
# R_ik = <i|(P(e_i)+P(e_k))/2 - H_NMS|k>,  F_ik = R_ik (n_i n_k)^1.5 / (az^5/pi).
# Model h = sum |phi_i> B_ik <phi_k|, B = D^-T R D^-1, D_ik = <phi_i|psi_k>, fitted on 3
# hydrogenic states per kappa. Under test: the direct evaluation of R (against known limits)
# and the model's predictions for unfitted hydrogenic and core-Hartree screened states.
import numpy as np, mpmath as mp
from math import factorial, pi, log
from scipy.interpolate import BSpline
from scipy.linalg import eigh, solve
from scipy.integrate import quad
from scipy import constants as sc
from sympy import Rational
from sympy.physics.wigner import wigner_3j
alpha = sc.fine_structure
R0 = 1e-4

def splines(br, deg=7):
    t = np.r_[[br[0]]*deg, br, [br[-1]]*deg]
    x, w = np.polynomial.legendre.leggauss(10)
    h = np.diff(br)[:, None]/2
    r = (br[:-1, None] + h*(x + 1)).ravel()
    s = BSpline(t, np.eye(len(t) - deg - 1), deg)
    return r, (h*w).ravel(), s(r).T, s(r, 1).T, s(r, 2).T

def kernels(x):
    small = np.abs(x) < 1
    xs, xl = np.where(small, x, 0), np.where(small, 1, x)
    g1, g2, pw = np.zeros_like(x), np.zeros_like(x), np.ones_like(x)
    for j in range(1, 23):
        c = (-1)**j*j/factorial(j + 1)
        g1, g2, pw = g1 + c*pw, g2 + c*(j - 1)*pw, pw*xs
    ex = np.exp(-xl)
    g1 = np.where(small, g1, (ex*(1 + xl) - 1)/xl**2)
    g2 = np.where(small, g2, (2 - ex*(xl**2 + 2*xl + 2))/xl**2)
    return np.exp(-x) + g1, g2 - g1

def lof(k): return k if k > 0 else -k - 1
def channels(k):
    j2 = lambda q: 2*abs(q) - 1
    out = [(q, float((j2(q) + 1)*wigner_3j(Rational(j2(q), 2), 1, Rational(j2(k), 2),
            Rational(1, 2), 0, Rational(-1, 2))**2)) for q in (-k, k + 1, k - 1) if q]
    assert abs(sum(w for _, w in out) - 1) < 1e-12
    return out
def dirac(az, n, k): return 1/np.sqrt(1 + (az/(n - abs(k) + np.sqrt(k*k - az*az)))**2)

class Ion:
    def __init__(s, Z, rbox, R=R0, nint=90, h=0.5, start="paired"):
        s.az, s.h, s.start = alpha*Z, h, start
        s.rmax = rbox/s.az
        br = np.r_[0, R/3, 2*R/3, np.geomspace(R, s.rmax, nint + 1)]
        s.r, s.w, s.B, s.B1, s.B2 = splines(br)
        s.Vn = np.where(s.r < R, -s.az*(3 - s.r**2/R**2)/(2*R), -s.az/s.r)
        s.y = np.exp(np.arange(log(1e-9), log(1e11), h))
        s.a, s.b = kernels(np.outer(np.r_[0.0, s.y], s.r))
        s.unit = s.az**5/pi
        s.bas = {}
        s.setV(s.Vn)
    def setV(s, V): s.V, s.sp = V, {}
    def dkb(s, k):
        # spline number i starts as r^i; "paired": both DKB families start at r^|k|
        if k not in s.bas:
            r, w, n = s.r, s.w, len(s.B)
            iu, iv = {"paired": (abs(k), abs(k)), "late": (abs(k) + 1, abs(k) + 1),
                      "unpaired": (lof(k) + 1, lof(-k) + 1)}[s.start]
            u, v = slice(iu, n - 2), slice(iv, n - 2)
            D = lambda q, i: (s.B1[i] + q*s.B[i]/r)/2
            dD = lambda q, i: (s.B2[i] + q*s.B1[i]/r - q*s.B[i]/r**2)/2
            A = [np.vstack(p) for p in ((s.B[u], D(-k, v)), (D(k, u), s.B[v]),
                                        (s.B1[u], dD(-k, v)), (dD(k, u), s.B1[v]))]
            nm = 1/np.sqrt((A[0]**2 + A[1]**2) @ w)
            G, F, dG, dF = [x*nm[:, None] for x in A]
            GG, FF, T = (G*w) @ G.T, (F*w) @ F.T, (F*w) @ (dG + k*G/r).T
            s.bas[k] = (G, F, dG, dF, GG + FF, GG - FF + T + T.T)
        return s.bas[k]
    def spectrum(s, k):
        if k not in s.sp:
            G, F, dG, dF, S, H0 = s.dkb(k)
            e, C = eigh(H0 + (G*s.w*s.V) @ G.T + (F*s.w*s.V) @ F.T, S)
            s.sp[k] = (e, C.T @ G, C.T @ F, C)
        return s.sp[k]
    def state(s, k, i):
        e, G, F, C = s.spectrum(k)
        j = np.searchsorted(e, 0) + i
        sg = np.sign(G[j][np.argmax(abs(G[j]) > 1e-3*abs(G[j]).max())])
        return e[j], sg*G[j], sg*F[j], sg*C[:, j] @ s.dkb(k)[2], sg*C[:, j] @ s.dkb(k)[3]
    def amp(s, kn, k, st, a, b, sel=slice(None)):
        Gn, Fn = s.spectrum(kn)[1][sel], s.spectrum(kn)[2][sel]
        _, G, F, dG, dF = st
        cu, cl, d = (k*(k+1) - kn*(kn+1))/2, (k*(k-1) - kn*(kn-1))/2, kn - k
        tp = Gn @ (s.w*(dG + cu*G/s.r)) + Fn @ (s.w*(dF + cl*F/s.r))
        q = s.az*s.w/s.r
        return tp, Gn @ ((a + b - d*a)*(q*F)).T - Fn @ ((a + b + d*a)*(q*G)).T
    def recoil(s, k, ids):
        # returns L[i,j] = <i|P(e_i)-H_NMS|j>/(az^5/pi) and N[i,j] = <i|H_NMS|j>
        st = [s.state(k, i) for i in ids]
        m = len(st)
        L, N = np.zeros((m, m)), np.zeros((m, m))
        for kn, wt in channels(k):
            e = s.spectrum(kn)[0]
            am = [s.amp(kn, k, x, s.a, s.b) for x in st]
            t = [p[:, None] - d for p, d in am]
            for i in range(m):
                dl = (e - st[i][0])[:, None]
                W = s.h*s.y*dl/(dl**2 + s.y**2)/pi
                for j in range(m):
                    (pi_, di), (pj, dj) = am[i], am[j]
                    f = t[i]*t[j]
                    L[i, j] += wt*(0.5*di[:, 0] @ dj[:, 0] - f[e < 0, 0].sum()
                                   + (W*(f[:, 1:] - f[:, :1])).sum())
                    N[i, j] += wt*0.5*(pi_ @ pj - pi_ @ dj[:, 0] - di[:, 0] @ pj)
                for n in np.where((e > 0) & (e < st[i][0]))[0]:
                    a, b = kernels(-1j*(st[i][0] - e[n])*s.r[None, :])
                    tc = [s.amp(kn, k, x, a, b, slice(n, n + 1)) for x in st]
                    tc = [p[0] - d[0, 0] for p, d in tc]
                    for j in range(m):
                        L[i, j] += wt*((tc[i]*tc[j]).real - t[i][n, 0]*t[j][n, 0])
        return L/s.unit, N
    def hartree(s, rho):
        b, b1 = s.B[1:-1], s.B1[1:-1]
        c = solve((b1*s.w) @ b1.T, b @ (s.w*rho/s.r), assume_a='pos')
        return c @ b + (rho @ s.w)*s.r/s.rmax
    def core_hartree(s, core):
        s.setV(s.Vn)
        U = 0*s.r
        for it in range(40):
            Un = s.hartree(sum(q*(s.state(k, i)[1]**2 + s.state(k, i)[2]**2) for k, i, q in core))
            err, U = abs(Un - U).max(), Un
            s.setV(s.Vn + alpha*U/s.r)
            if err < 1e-6: return it + 1
        raise AssertionError("no SCF convergence")

fm = lambda v, d=4: " ".join(f"{x:.{d}f}" for x in np.ravel(v))
print(f"1/alpha = {1/alpha:.6f}; sphere radius R = {R0:g} hbar/mc; F is dimensionless")

# kernel against the numerical Hessian of (1-exp(-y r))/(y^2 r)
pt = (0.3, -0.5, 0.6); rr = float(np.linalg.norm(pt))
for y in (0.2, 4.0):
    fun = lambda X, Y, Z_: (1 - mp.exp(-y*mp.sqrt(X*X+Y*Y+Z_*Z_)))/(y*y*mp.sqrt(X*X+Y*Y+Z_*Z_))
    a, b = [v[0] for v in kernels(np.array([y*rr]))]
    assert abs(float(mp.diff(fun, pt, (1, 0, 1))) - b*pt[0]*pt[2]/rr**3) < 1e-9
    assert abs(float(mp.diff(fun, pt, (2, 0, 0))) + np.exp(-y*rr)/rr - (a + b*pt[0]**2/rr**2)/rr) < 1e-9

# Bethe logarithms (atomic units, acceleration form, inverted eigenproblem)
r, w, B, B1, _ = splines(np.r_[0, np.geomspace(1e-5, 80, 80)])
nr = {}
for l in range(3):
    b, b1 = B[1:-1], B1[1:-1]
    S = (b*w) @ b.T
    K = 0.5*(b1*w) @ b1.T + (b*w*(l*(l+1)/(2*r*r) - 1/r)) @ b.T + S
    d = 1/np.sqrt(np.diag(K))
    lam, v = eigh(S*np.outer(d, d), K*np.outer(d, d))
    keep = np.where(lam > 1e-14)[0][::-1]
    nr[l] = (1/lam[keep] - 1, (v[:, keep]/np.sqrt(lam[keep])).T @ (b*d[:, None]))
def bethe(n, l):
    E0, u = nr[l][0][n-l-1], nr[l][1][n-l-1]
    s0 = s1 = 0.0
    for lp, wt in ((l+1, (l+1)/(2*l+1)), (l-1, l/(2*l+1))):
        if lp < 0: continue
        dE, mt = nr[lp][0] - E0, nr[lp][1] @ (w*u/r**2)
        ok = abs(dE) > 1e-6
        s0 += wt*np.sum(mt[ok]**2/dE[ok]); s1 += wt*np.sum(mt[ok]**2/dE[ok]*np.log(2*abs(dE[ok])))
    assert abs(n**3*s0/2 - (l == 0)) < 1e-3
    return n**3*s1/2
lk = {q: bethe(*q) for q in ((1, 0), (2, 0), (2, 1))}
print("ln k0 (1s 2s 2p) =", fm(list(lk.values())))
def salpeter(az, n, l):
    if l == 0:
        an = -2*(log(2/n) + sum(1/j for j in range(1, n+1)) + 1 - 1/(2*n))
        return -2/3*log(az) - 8/3*lk[n, l] - 1/9 - 7/3*an, pi*az*(4*log(2) - 3.5)
    return (-8/3*lk[n, l] - 7/3/(l*(l+1)*(2*l+1)),
            pi*az*(3 - l*(l+1)/n**2)*2/((4*l*l - 1)*(2*l+3)))
def check(ion, k, ids, N, tol):
    for j, i in enumerate(ids):
        ex, en = dirac(ion.az, lof(k) + 1 + i, k), ion.state(k, i)[0]
        assert abs((en - ex)/(1 - ex)) < 1e-5, (k, i, en, ex)
        assert abs(N[j, j]/((1 - ex*ex)/2) - 1) < tol, (k, i, N[j, j], (1 - ex*ex)/2)
def gapcheck(ion):
    for k in (-1, 1, -2, 2, -3):
        e = ion.spectrum(k)[0]; e0 = e[e > -1][0]; ex = dirac(ion.az, lof(k) + 1, k)
        assert abs((e0 - ex)/(1 - ex)) < 1e-5, (k, e[e > -1][:4], ex)
name = lambda n, k: f"{n}{'spd'[lof(k)]}{2*abs(k)-1}/2"

# choice of the DKB basis at Z = 50
Z, Mu = 50, 120.0
print("Z=50 s levels (mc^2), Dirac formula:", fm([dirac(alpha*Z, n, -1) for n in range(1, 5)], 6))
for lab in ("paired", "late", "unpaired"):
    e = Ion(Z, 120, start=lab).spectrum(-1)[0]
    print(f"Z=50 s levels above -1, {lab:8s} basis:", fm(e[e > -1][:4], 6))

low = {}
for Zl in (2, 4):
    ion = Ion(Zl, 60); gapcheck(ion)
    L, N = ion.recoil(-1, [0, 1]); check(ion, -1, [0, 1], N, 1e-5)
    low[Zl] = (L[0, 0], 2**1.5*(L[0, 1] + L[1, 0])/2, 2**1.5*(L[0, 1] - L[1, 0])/2)
    print(f"Z={Zl}: F11, symmetric F12, antisymmetric F12 =", fm(low[Zl]))
vals = [(1, -1, L[0, 0]), (2, -1, 8*L[1, 1])]
for k in (1, -2):
    Lp, N = ion.recoil(k, [0]); check(ion, k, [0], N, 1e-5); vals.append((2, k, 8*Lp[0, 0]))
for n, k, F in vals:
    s5, s6 = salpeter(ion.az, n, lof(k))
    print(f"Z=4 {name(n,k)}: F={F:.4f} Salpeter={s5:.4f} pi*az*D60={s6:.4f} rest={F-s5-s6:.4f}")
    assert abs(F - s5 - s6) < (25 if k == -1 else 5)*ion.az**2   # next order is az^2 * logs
inv_r = quad(lambda x: 2**0.5*x*(1 - x/2)*np.exp(-1.5*x), 0, 80)[0]
slope = 8/3*(3/16)*2*inv_r/(2/8**0.5)
dA = low[2][2] - low[4][2]; dS = (low[2][1] - low[2][0]) - (low[4][1] - low[4][0])
print(f"<1s|1/r|2s>={inv_r:.4f} 1/a0; log slope={slope:.4f}; slope*ln2={slope*log(2):.4f}")
print(f"Z=2 minus Z=4: antisym F12 {dA:.4f}; sym F12-F11 {dS:.4f}")
assert abs(dA - slope*log(2)) < 0.07 and abs(dS) < 0.08          # O(pi*az) corrections

# worked example
ion = Ion(Z, 120)
mM = sc.physical_constants['electron mass in u'][0]/Mu
meV = mM*ion.unit*sc.m_e*sc.c**2/sc.e*1e3
gam = np.sqrt(1 - ion.az**2)
print(f"Z={Z} az={ion.az:.6f} gamma={gam:.5f} M={Mu:g} u m/M={mM:.5e}")
print(f"unit (m/M)(az)^5 mc^2/pi = {meV:.4f} meV")
gapcheck(ion)
rho1 = 4*ion.az**3*ion.r**2*np.exp(-2*ion.az*ion.r)
assert abs(ion.hartree(rho1) - 1 + np.exp(-2*ion.az*ion.r)*(1 + ion.az*ion.r)).max() < 1e-7
fit, hyd = {}, {}
for k in (-1, 1, -2):
    l = lof(k)
    L, N = ion.recoil(k, [0, 1, 2, 3]); check(ion, k, [0, 1, 2, 3], N, 1e-3)
    Rm = (L + L.T)/2; hyd[k] = np.diag(Rm)
    st = [ion.state(k, i) for i in range(4)]
    rho = np.exp(-2*ion.az*ion.r/(1 + l))
    psi = np.array([np.r_[x[1], x[2]] for x in st])
    phi = np.array([np.r_[rho*st[i][1]*(i % 2 == 0), rho*st[i][2]*(i % 2 == 1)] for i in range(3)])
    w2 = np.r_[ion.w, ion.w]
    D = (phi*w2) @ psi[:3].T; Di = np.linalg.inv(D)
    Bm = Di.T @ Rm[:3, :3] @ Di
    fit[k] = (phi*w2, psi[:3]*w2, Di, Bm, Rm[:3, :3], psi[3])
    nn = np.arange(l + 1, l + 4.0)**1.5
    print(f"kappa={k} F11 F12 F13 F22 F23 F33 =", fm((Rm[:3, :3]*np.outer(nn, nn))[np.triu_indices(3)]))
    print(f"kappa={k} cond(D) = {np.linalg.cond(D):.4g}")
    if k == -1:
        ex = dirac(ion.az, 1, -1)
        print(f"1s H_NMS sum={N[0,0]:.6f} exact={(1-ex*ex)/2:.6f} (m/M mc^2)")
        print("1s-2s one-sided F at e1, e2 =", fm([2**1.5*L[0, 1], 2**1.5*L[1, 0]]))
        for i in range(3): print(f"s: D row {i+1} =", " ".join(f"{x:.5e}" for x in D[i]))
        for i in range(3): print(f"s: B row {i+1} (unit) =", " ".join(f"{x:.5e}" for x in Bm[i]))
coarse, big = Ion(Z, 120, nint=70, h=0.4), Ion(Z, 120, R=10*R0)
gapcheck(coarse); gapcheck(big)
Fc, Fr = coarse.recoil(-1, [0])[0][0, 0], big.recoil(-1, [0])[0][0, 0]
print(f"F(1s): main {hyd[-1][0]:.4f}; 70 knots, h=0.4: {Fc:.4f}; R=1e-3: {Fr:.4f}")
assert abs(Fc/hyd[-1][0] - 1) < 2e-3 and abs(Fr/hyd[-1][0] - 1) < 2e-2

def model(k, psi):
    pw, sw, Di, Bm, Rm, _ = fit[k]
    d = pw @ psi; c = Di @ d; o = sw @ psi
    return d @ Bm @ d, c**2 @ np.diag(Rm), o @ Rm @ o, c
print("columns: F direct | model | diagonal-only fit | phi=psi | unscreened")
for k in fit:
    n = lof(k) + 4
    mo, dg, og, c = model(k, fit[k][5]); ab = hyd[k][3]
    print(f"H-like {name(n,k)}:", fm(n**3*np.array([ab, mo, dg, og, ab])))
    if k == -1:
        print("  c =", fm(c), f" model error {100*(mo/ab-1):.2f} %")
        assert abs(mo/ab - 1) < 0.04 and abs(dg - ab) > 2*abs(mo - ab)
    else: assert n**3*abs(mo - ab) < 0.07
res = {}
for lab, n, core in (("Li", 2, [(-1, 0, 2)]),
                     ("Na", 3, [(-1, 0, 2), (-1, 1, 2), (1, 0, 2), (-2, 0, 4)])):
    its = ion.core_hartree(core)
    print(f"{lab}-like: SCF iterations {its}, V_scr(0) = {(ion.V-ion.Vn)[0]:.5f} mc^2")
    for k in fit:
        i = n - lof(k) - 1
        ab = ion.recoil(k, [i])[0][0, 0]; x = ion.state(k, i)
        mo, dg, og, c = model(k, np.r_[x[1], x[2]]); un = hyd[k][i]
        res[lab, k] = (ab, mo, un)
        print(f"{lab}-like {name(n,k)}:", fm(n**3*np.array([ab, mo, dg, og, un])), f" 1-e={1-x[0]:.6f} mc^2")
        if k == -1:
            print("  c =", fm(c), f" model error {100*(mo/ab-1):.2f} %, unscreened {100*(un/ab-1):.2f} %")
            assert abs(mo/ab - 1) < 0.05 and abs(mo - ab) < 0.4*abs(un - ab)
            assert abs(dg - ab) > 2*abs(mo - ab)
            if lab == "Na": assert abs(og - ab) > abs(mo - ab)
        else: assert n**3*abs(mo - ab) < 0.07
print("columns: direct | model | unscreened, in meV")
for q in res: print(f"{q[0]}-like kappa={q[1]}:", fm(meV*np.array(res[q])))
iv = meV*(np.array(res["Li", 1]) - np.array(res["Li", -1]))
print("Li-like 2p1/2-2s:", fm(iv), f" model error {100*(iv[1]/iv[0]-1):.2f} %")
assert abs(iv[1]/iv[0] - 1) < 0.06
print("OK")
```

It prints:

```
1/alpha = 137.035999; sphere radius R = 0.0001 hbar/mc; F is dimensionless
ln k0 (1s 2s 2p) = 2.9841 2.8118 -0.0300
Z=50 s levels (mc^2), Dirac formula: 0.931059 0.982614 0.992341 0.995720
Z=50 s levels above -1, paired   basis: 0.931059 0.982614 0.992341 0.995720
Z=50 s levels above -1, late     basis: 0.928860 0.982277 0.992239 0.995677
Z=50 s levels above -1, unpaired basis: 0.388363 0.931059 0.982614 0.992341
Z=2: F11, symmetric F12, antisymmetric F12 = 4.9531 5.2641 1.2489
Z=4: F11, symmetric F12, antisymmetric F12 = 4.4644 4.7764 1.0467
Z=4 1s1/2: F=4.4644 Salpeter=4.5219 pi*az*D60=-0.0667 rest=0.0092
Z=4 2s1/2: F=5.1928 Salpeter=5.2468 pi*az*D60=-0.0667 rest=0.0127
Z=4 2p1/2: F=-0.2773 Salpeter=-0.3088 pi*az*D60=0.0306 rest=0.0009
Z=4 2p3/2: F=-0.2795 Salpeter=-0.3088 pi*az*D60=0.0306 rest=-0.0012
<1s|1/r|2s>=0.2095 1/a0; log slope=0.2963; slope*ln2=0.2054
Z=2 minus Z=4: antisym F12 0.2022; sym F12-F11 -0.0011
Z=50 az=0.364868 gamma=0.93106 M=120 u m/M=4.57150e-06
unit (m/M)(az)^5 mc^2/pi = 4.8085 meV
kappa=-1 F11 F12 F13 F22 F23 F33 = 2.9146 3.3914 3.4230 4.0238 4.1015 4.2136
kappa=-1 cond(D) = 3.225e+04
1s H_NMS sum=0.066561 exact=0.066564 (m/M mc^2)
1s-2s one-sided F at e1, e2 = 3.7686 3.0143
s: D row 1 = 1.32795e-01 4.07746e-02 2.14539e-02
s: D row 2 = 2.02704e-03 8.69595e-04 4.82399e-04
s: D row 3 = 2.14539e-02 7.41549e-03 3.96690e-03
s: B row 1 (unit) = 3.10812e+04 1.00609e+06 -2.88071e+05
s: B row 2 (unit) = 1.00609e+06 3.32194e+07 -9.33230e+06
s: B row 3 (unit) = -2.88071e+05 -9.33230e+06 2.67185e+06
kappa=1 F11 F12 F13 F22 F23 F33 = 0.2000 0.2412 0.2447 0.2978 0.3107 0.3321
kappa=1 cond(D) = 2.458e+04
kappa=-2 F11 F12 F13 F22 F23 F33 = 0.0050 0.0262 0.0238 0.0607 0.0671 0.0832
kappa=-2 cond(D) = 5.319e+04
F(1s): main 2.9146; 70 knots, h=0.4: 2.9146; R=1e-3: 2.9200
columns: F direct | model | diagonal-only fit | phi=psi | unscreened
H-like 4s1/2: 4.2626 4.2738 8.7994 0.0000 4.2626
  c = 0.0012 -0.1424 0.9031  model error 0.26 %
H-like 5p1/2: 0.3477 0.3529 0.9461 0.0000 0.3477
H-like 5p3/2: 0.0946 0.1010 0.2354 0.0000 0.0946
Li-like: SCF iterations 5, V_scr(0) = 0.00564 mc^2
Li-like 2s1/2: 3.7264 3.7251 7.6262 4.0696 4.0238  1-e=0.016211 mc^2
  c = 0.0004 1.3267 -0.6597  model error -0.03 %, unscreened 7.98 %
Li-like 2p1/2: 0.1610 0.1782 0.3365 0.1878 0.2000  1-e=0.016020 mc^2
Li-like 2p3/2: -0.0072 0.0125 0.0587 0.0038 0.0050  1-e=0.015490 mc^2
Na-like: SCF iterations 8, V_scr(0) = 0.01071 mc^2
Na-like 3s1/2: 3.0094 2.9838 2.1550 5.4775 4.2136  1-e=0.005360 mc^2
  c = -0.0019 0.3893 0.1512  model error -0.85 %, unscreened 40.01 %
Na-like 3p1/2: 0.1665 0.1865 1.6601 0.2603 0.2978  1-e=0.005189 mc^2
Na-like 3p3/2: 0.0193 0.0449 0.4199 0.0452 0.0607  1-e=0.005071 mc^2
columns: direct | model | unscreened, in meV
Li-like kappa=-1: 2.2398 2.2390 2.4185
Li-like kappa=1: 0.0968 0.1071 0.1202
Li-like kappa=-2: -0.0043 0.0075 0.0030
Na-like kappa=-1: 0.5360 0.5314 0.7504
Na-like kappa=1: 0.0296 0.0332 0.0530
Na-like kappa=-2: 0.0034 0.0080 0.0108
Li-like 2p1/2-2s: -2.1430 -2.1319 -2.2983  model error -0.52 %
OK
```
